# Gilbert damping can expand phase-space area while energy falls

Take a small magnetic disc whose magnetization prefers to stand normal to its plane, and mark a narrow patch of possible magnetization directions, centred 75° from the easy axis. In the model below, with Gilbert damping $\alpha=0.01$ and no energy supplied, the patch covers 1.59 times its original area after 1.38 ns. Every direction in it has lost energy during that time. Damping removes energy, so why has the area grown?

## The model

The magnetization has fixed length and is uniform, so its state is a unit vector $\mathbf m$, a point on the unit sphere. With polar angle $\theta$ from the easy axis, azimuth $\phi$ and $z=\cos\theta$, the area element is $\sin\theta\,d\theta\,d\phi$, which in magnitude is $dz\,d\phi$. This sphere is the whole phase space: $z$ and $\phi$ play the parts of momentum and coordinate, up to a constant factor.

Let $e(\mathbf m)$ be the energy density, $M_s$ the magnetization and $\mathbf B=-\nabla e/M_s$ the effective field in tesla. With $\gamma>0$ and a constant scalar $\alpha>0$, the Gilbert equation is

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}.$$

Thermal noise, spin torque and inertia are left out.

To solve for the velocity, take the cross product of $\mathbf m$ with both sides. Both terms on the right of the Gilbert equation are normal to $\mathbf m$, so $\mathbf m\cdot\dot{\mathbf m}=0$ and $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$. Hence

$$\mathbf m\times\dot{\mathbf m}=-\gamma\,\mathbf m\times(\mathbf m\times\mathbf B)-\alpha\dot{\mathbf m}.$$

Inserting this in the damping term and collecting $\dot{\mathbf m}$ on the left gives

$$\dot{\mathbf m}=-\gamma'\left[\mathbf m\times\mathbf B+\alpha\,\mathbf m\times(\mathbf m\times\mathbf B)\right],\qquad \gamma'=\frac{\gamma}{1+\alpha^2}.$$

## The counter-example: a uniaxial magnet

Let $e=K\sin^2\theta=K(1-z^2)$ with $K>0$. The minima are the poles and the maximum is the equator. The field is $\mathbf B=B_k z\,\hat{\mathbf z}$, with $B_k=2K/M_s$.

The precession term has no $z$ component, because $\mathbf m\times\hat{\mathbf z}$ is normal to $\hat{\mathbf z}$. In the damping term, $-\mathbf m\times(\mathbf m\times\mathbf B)=\mathbf B-\mathbf m(\mathbf m\cdot\mathbf B)$, whose $z$ component is $B_kz-z(B_kz^2)$. Therefore

$$\dot z=\lambda z(1-z^2),\qquad \lambda=\alpha\gamma'B_k.$$

For the azimuth, $\mathbf m\times\hat{\mathbf z}=-\sin\theta\,\hat{\boldsymbol\phi}$, so precession gives $\sin\theta\,\dot\phi=\gamma'B_kz\sin\theta$, or $\dot\phi=\gamma'B_kz$. Damping adds nothing here, since the energy does not depend on $\phi$.

A small area $\delta A$ in the coordinates $(z,\phi)$ changes at the relative rate

$$\frac{1}{\delta A}\frac{d\,\delta A}{dt}=\frac{\partial\dot z}{\partial z}+\frac{\partial\dot\phi}{\partial\phi}=\lambda(1-3z^2).$$

This is positive for $|z|<1/\sqrt3$, which is the belt from 54.74° to 125.26°. Since area is uniform in $z$, the belt covers the fraction $1/\sqrt3$ of the sphere, about 58%. Areas expand on more than half of phase space.

The geometry explains the two extreme rates. Near the equator $\dot z\approx\lambda z$: a point farther from the equator leaves it faster, so lengths along a meridian stretch at rate $\lambda$, while the circles of latitude hardly change in length. The area rate is $+\lambda$. Near a pole, the distance from the pole and the circumference around it both shrink at rate $\lambda$, and the area rate is $-2\lambda$. Precession turns different latitudes at different speeds. This shears the patch into a long strip but does not alter its area.

### Following the patch

Put $u=z/\sqrt{1-z^2}=\cot\theta$. Since $du/dz=(1-z^2)^{-3/2}$,

$$\dot u=\frac{\lambda z(1-z^2)}{(1-z^2)^{3/2}}=\lambda u,\qquad u(t)=u_0e^{\lambda t}.$$

Let $J$ be the area factor of an infinitesimal patch that starts at $z_0>0$. It obeys $d\ln J/dt=\lambda(1-3z^2)$. The function $z(1-z^2)$ grows at the same relative rate along the motion:

$$\frac{d}{dt}\ln[z(1-z^2)]=\frac{(1-3z^2)\,\dot z}{z(1-z^2)}=\lambda(1-3z^2).$$

Since $J=1$ at the start,

$$J=\frac{z(1-z^2)}{z_0(1-z_0^2)}.$$

To show the time explicitly, use $1-z^2=1/(1+u^2)$, so that $z(1-z^2)=u(1+u^2)^{-3/2}$. With $u=u_0e^{\lambda t}$ and $1+u_0^2=1/(1-z_0^2)$ this becomes

$$J=\frac{e^{\lambda t}}{(1-z_0^2+z_0^2e^{2\lambda t})^{3/2}}.$$

On the equator itself, $z_0=0$ and $J=e^{\lambda t}$ without limit. Any other start eventually leaves the belt. For $0<z_0<1/\sqrt3$ the area peaks at $z=1/\sqrt3$, where $z(1-z^2)=2/(3\sqrt3)$.

The area returns to its first value when $z(1-z^2)=z_0(1-z_0^2)$. Moving all terms to one side and factoring gives $(z-z_0)(z^2+zz_0+z_0^2-1)=0$. The root other than the start is

$$z=\frac{-z_0+\sqrt{4-3z_0^2}}{2}.$$

### The numbers

The disc has $B_k=400$ mT, and the free-electron value $\gamma=176.09$ rad/(ns T) is used. Then

$$\lambda=\frac{0.01\times176.09\times0.4}{1.0001}=0.704\ \text{ns}^{-1},\qquad \frac1\lambda=1.42\ \text{ns}.$$

The area rate is $+0.704$ ns⁻¹ at the equator and $-1.409$ ns⁻¹ at the poles.

For the start at 75°, $z_0=0.2588$ and $z_0(1-z_0^2)=0.2415$. The peak factor is $0.3849/0.2415=1.59$. There $u=1/\sqrt2=0.7071$, while $u_0=0.2679$, so the peak comes at $\ln(0.7071/0.2679)/\lambda=1.38$ ns. The return root is $z=0.845$, or 32.3°, reached at 2.52 ns. At 5 ns the patch is centred 6.3° from the pole and has about one twentieth of its original area.

Final compression is thus compatible with early expansion. At fixed starting angle, the peak factor does not depend on $\alpha$ or $B_k$; these set the time scale through $\lambda$.

## The correct general statement

For any smooth energy density on the sphere, under the assumptions above,

$$\boxed{\operatorname{div}\mathbf v=-\frac{\alpha\gamma}{(1+\alpha^2)M_s}\,\nabla^2e}$$

where $\mathbf v=\dot{\mathbf m}$ and $\nabla^2$ is the Laplacian on the unit sphere. The local contraction rate, $-\operatorname{div}\mathbf v$, is proportional to $\nabla^2e$. If $e$ is not constant, there is some region where areas expand.

### Proof of the local law

First find the divergence in angles. A small area is $\sin\theta\,\delta\theta\,\delta\phi$. Its logarithmic time derivative is $\dot\theta\cot\theta+\partial_\theta\dot\theta+\partial_\phi\dot\phi$. With $v_\theta=\dot\theta$ and $v_\phi=\sin\theta\,\dot\phi$, this is

$$\operatorname{div}\mathbf v=\frac1{\sin\theta}\left[\partial_\theta(\sin\theta\,v_\theta)+\partial_\phi v_\phi\right].$$

Let $\nabla_Se=\hat{\boldsymbol\theta}\,\partial_\theta e+\hat{\boldsymbol\phi}\,\partial_\phi e/\sin\theta$ be the gradient along the sphere. The part of $\mathbf B$ parallel to $\mathbf m$ drops out of both cross products, so the velocity is

$$\mathbf v=\frac{\gamma'}{M_s}\,\mathbf m\times\nabla_Se-\frac{\alpha\gamma'}{M_s}\nabla_Se.$$

Because $\mathbf m\times\hat{\boldsymbol\theta}=\hat{\boldsymbol\phi}$ and $\mathbf m\times\hat{\boldsymbol\phi}=-\hat{\boldsymbol\theta}$, the precession term has components $v_\theta=-(\gamma'/M_s)\,\partial_\phi e/\sin\theta$ and $v_\phi=(\gamma'/M_s)\,\partial_\theta e$. Its divergence is

$$\frac{\gamma'}{M_s\sin\theta}\left(-\partial_\theta\partial_\phi e+\partial_\phi\partial_\theta e\right)=0.$$

The damping term is a constant times a gradient, and the divergence of $\nabla_Se$ is $\nabla^2e$. This proves the law away from the poles of the coordinates; at the poles it follows by continuity. If $\alpha$ varied with $\mathbf m$, derivatives of the prefactors would add further terms.

### Proof that expansion must occur

In terms of $z$ and $\phi$,

$$\nabla^2e=\partial_z\left[(1-z^2)\,\partial_ze\right]+\frac{\partial_\phi^2e}{1-z^2}.$$

Integrate over the sphere. The first term gives boundary values at $z=\pm1$, where the bracket vanishes. The second integrates to zero around each circle, because $e$ is periodic in $\phi$. So $\int\nabla^2e\,dA=0$.

Suppose that no area expanded anywhere. Then $\nabla^2e\ge0$ everywhere, and a continuous non-negative function with zero integral vanishes. Integration by parts would then give $\int|\nabla_Se|^2dA=-\int e\,\nabla^2e\,dA=0$, so $e$ would be constant. A non-constant energy therefore has a region with $\nabla^2e<0$.

## Energy loss is a different quantity

The rate of energy change is $\dot e=\nabla_Se\cdot\mathbf v$. The precession term is normal to $\nabla_Se$, which leaves

$$\dot e=-\frac{\alpha\gamma'}{M_s}|\nabla_Se|^2\le0.$$

Energy loss depends on the slope of the energy, and area change on its curvature. In the uniaxial magnet $\dot e=-2K\lambda z^2(1-z^2)$, which is negative inside the belt except on the equator, where it is zero.

A particle with linear friction shows where the two ideas become joined. With $\dot q=p/M$ and $\dot p=-V'(q)-\Gamma p$, the divergence is $-\Gamma$ at every point. The friction term can be written $-\Gamma M\,\partial H/\partial p$, and the kinetic energy $p^2/2M$ has constant curvature in $p$. On the sphere, the zero average rules out a constant non-zero Laplacian, so this uniform contraction cannot carry over.

The measure also matters. In the uniaxial magnet $\dot\theta=-\lambda\sin\theta\cos\theta$, so $\partial\dot\theta/\partial\theta=-\lambda\cos2\theta$. At 50° this is $+0.122$ ns⁻¹, while the true area rate is $-0.169$ ns⁻¹. The missing term is $\dot\theta\cot\theta=-\lambda\cos^2\theta$, which accounts for the shrinking circles of latitude.

## Other energies

**A field along the axis.** Add $-M_sB_az$ to the uniaxial energy and put $h=B_a/B_k$. Then $\dot z=\lambda(1-z^2)(z+h)$, and differentiation gives

$$\operatorname{div}\mathbf v=\lambda(1-3z^2-2hz).$$

The belt now ends at $z=(-h\pm\sqrt{h^2+3})/3$, provided both values lie between $-1$ and $1$, which means $|h|<1$. For $K=0$ the rate is $-2\alpha\gamma'B_az$: areas contract in the hemisphere around the field and expand in the opposite one.

**In-plane anisotropy.** Add $K_p m_x^2$ with $K_p>0$. From the formula in $z$, $\nabla^2z^2=2-6z^2$, and by rotation $\nabla^2m_x^2=2-6m_x^2$. Since $\alpha\gamma'/M_s=\lambda/2K$,

$$\operatorname{div}\mathbf v=\lambda\left[1-3z^2-\frac{K_p}{K}(1-3m_x^2)\right].$$

On the $y$ axis, which is now a saddle of the energy, the rate is $\lambda(1-K_p/K)$. For $K_p>K$ this part of the equator contracts area.

It is nevertheless unstable. Linearizing the velocity about $\mathbf m=\hat{\mathbf y}$, with $r=K_p/K$, gives

$$\dot m_x=-\gamma'B_k(z+\alpha r m_x),\qquad \dot z=\gamma'B_k(-r m_x+\alpha z).$$

The determinant of this system is $-r(1+\alpha^2)(\gamma'B_k)^2<0$, so one growth rate is positive and the other negative. For $r=2$ and the values of the disc, the positive one is 99.3 ns⁻¹, while the area rate, which is the sum of the two, is $-0.704$ ns⁻¹. Area expansion and instability are separate properties.

## What thermal equilibrium restores

Let $E=eV$ be the total energy of a magnet of volume $V$ at temperature $T$. The integral over the sphere of the divergence of $e^{-E/k_BT}\nabla_SE$ is zero. Expanding that divergence gives

$$\langle\nabla^2E\rangle=\frac{\langle|\nabla_SE|^2\rangle}{k_BT}>0,$$

with averages over the Boltzmann distribution. The average contraction by the damping drift is therefore positive at every finite temperature, for any energy that is not constant. The distribution stays stationary because diffusion offsets this drift.

For the uniaxial magnet define $\Delta=KV/k_BT$. When $\Delta\gg1$, the weight near a pole is $e^{-\Delta s}$ with $s=1-z^2$, so $\langle s\rangle\approx1/\Delta$. The mean contraction rate $\lambda\langle3z^2-1\rangle$ is then about $\lambda(2-3/\Delta)$. For the disc below, $\Delta=41.7$ and the rate is 1.36 ns⁻¹, close to the polar value $2\lambda$.

## The disc as a memory element

The values are rough ones typical of a perpendicular CoFeB/MgO free layer: $M_s=1100$ kA/m, diameter 25 nm, thickness 1.6 nm, exchange stiffness $A=15$ pJ/m and temperature 300 K, with $\alpha$ and $B_k$ as above. They give $K=M_sB_k/2=220$ kJ/m³ and $KV=1.08$ eV. Of the assumptions examined below, the absence of noise fails most clearly. With noise, the density $p(z,t)$ obeys

$$\partial_tp=\partial_z\left\{(1-z^2)\left[D\,\partial_zp-\lambda zp\right]\right\}.$$

The Boltzmann distribution is stationary if $D=\lambda/2\Delta=0.0084$ rad²/ns. A numerical solution on 400 cells in $z$, started at 75°, has a standard deviation of 0.173 in $z$ at 1.38 ns. A noiseless patch of initial angular radius 0.25° has a half-height of only 0.0067 then. Noise would hide the expansion of so small a patch at room temperature. The area law alone does not fix the width of the noisy cloud, but it still acts on it, because in this magnet $\partial\dot z/\partial z$ equals the area rate. In a linear estimate along the noiseless path, the variance of $z$ obeys $d\sigma^2/dt=2\lambda(1-3z^2)\sigma^2+2D(1-z^2)$. This gives $\sigma=0.170$ at 1.38 ns, against 0.139 without the stretching term. By 2.52 ns, 0.87% of the probability lies in the wrong hemisphere.

Uniform magnetization is a closer call. With dipolar fields treated locally and a free edge, the lowest non-uniform mode of a disc of radius $R$ varies as $J_1(k\rho)\cos\varphi$, where $J_1$ is a Bessel function and $\rho,\varphi$ are polar coordinates in the disc. Zero radial slope at the rim requires $J_1'(kR)=0$, whose first positive root gives $k=1.841/R$. At the equator, an out-of-plane deviation of this shape costs exchange energy in proportion to $Ak^2$ and gains anisotropy energy in proportion to $K$. The ratio $Ak^2/K$ is 1.48, so in this local estimate the deviation is not favoured. The estimated ratio falls to 1 at a diameter of 30.4 nm. This is not a safe limit for a real disc: non-local dipolar fields lower the energy of such a deviation, and $\mu_0M_s^2/2$ is over three times $K$. If $K$ is read as the effective anisotropy of the uniformly magnetized disc and the dipolar energy of the same mode is included, the ratio at 25 nm drops to about 1.08 for a deviation that varies along the in-plane magnetization, and it reaches 1 near 26 nm. The ratio is also proportional to $A$, which is only a rough value: with the dipolar term it is 0.86 at 12 pJ/m, and even the local estimate falls to 0.99 at 10 pJ/m. Near the equator the 25 nm disc is therefore at the edge of the single-vector model.

Smaller terms move the numbers modestly. An assumed extra energy $0.05K\sin^4\theta$ raises the equatorial rate by 10%, to 0.775 ns⁻¹. An assumed $K_p=0.05K$ makes that rate vary from 0.669 ns⁻¹ on the $y$ axis to 0.775 ns⁻¹ on the $x$ axis. A stray field of 10 mT along the easy axis, $h=0.025$, moves the belt to between 55.3° and 125.9°. None of these removes the expansion near the equator.
